# Chapman–Enskog viscosity of a process gas, worked out for WF₆

## Premises and conventions

I take a pure gas of structureless classical molecules of mass $m$, with number density $n$ and temperature $T$. The molecules meet in elastic binary collisions under a central potential $U(r)=\epsilon F(r/\sigma)$, where $\sigma$ is a length, $\epsilon$ an energy and $F$ a fixed function. The gas is dilute, there are no reactions, and velocities before a collision are uncorrelated. The distribution $f$ then obeys the Boltzmann equation.

The flow is a steady simple shear, $\mathbf u=(ay,0,0)$, with $n$ and $T$ uniform to first order in the shear rate $a$. I define the viscosity $\mu$ by the momentum flux

$$P_{xy}=m\int C_xC_y f\,d^3v=-\mu a,\qquad \mathbf C=\mathbf v-\mathbf u .$$

I use the reduced velocity $\mathbf c=\mathbf C\sqrt{m/2k_BT}$. A prime marks a value after the collision, a subscript 1 the collision partner. The relative speed is $g$, the impact parameter $b$, the azimuth of the collision plane $\alpha$ and the deflection angle $\chi$.

## Linearising in the shear rate

I write $f=f_0(1+\varphi)$ with the local Maxwellian

$$f_0=n\left(\frac{m}{2\pi k_BT}\right)^{3/2}e^{-c^2},$$

and keep terms of first order in $a$. Since $C_x=v_x-ay$, the streaming term is

$$v_y\,\partial_y f_0=\frac{m a}{k_BT}C_xC_y f_0=2a\,c_xc_y f_0 .$$

Streaming of $f_0\varphi$ is of order $a^2$ and drops out, as does viscous heating. Energy conservation gives $f_0'f_{01}'=f_0f_{01}$, so the collision term becomes $-J\varphi$ with

$$J\varphi=\int d^3v_1\int b\,db\,d\alpha\; g f_0f_{01}\left(\varphi+\varphi_1-\varphi'-\varphi_1'\right).$$

The equation to solve is therefore $J\varphi=-2a\,c_xc_yf_0$. Its source is orthogonal to the collision invariants $1,\mathbf c,c^2$, as solvability requires. $J$ commutes with rotations, so the solution has the same angular form as the source:

$$\varphi=-aB(c^2)\,c_xc_y,\qquad J(B\psi)=2f_0\psi,\qquad \psi=c_xc_y .$$

This $\varphi$ adds nothing to density, mean velocity or temperature, because its angular integrals against the invariants vanish. With $mC_xC_y=2k_BT\psi$, the definition of $\mu$ gives

$$\mu=2k_BT\int f_0B\psi^2\,d^3v .$$

## First Sonine order

I expand $B=\sum_k b_kS^{(k)}_{5/2}(c^2)$. These Sonine polynomials are orthogonal on $x>0$ with weight $x^{5/2}e^{-x}$, and $S^{(0)}_{5/2}=1$. In the integral for $\mu$, the angular average of $\psi^2$ is $c^4/15$. With $x=c^2$, the remaining weight is proportional to $x^{5/2}e^{-x}\,dx$. Hence $b_0$ alone enters $\mu$. Each component has $\langle c_x^2\rangle=1/2$, so $\langle\psi^2\rangle=1/4$ and

$$\mu=\tfrac12 nk_BT\,b_0 .$$

To first order I keep $b_0$ and project the equation on $\psi$:

$$b_0\Lambda=2\int f_0\psi^2d^3v=\frac n2,\qquad \Lambda=\int\psi J\psi\,d^3v .$$

Thus

$$\mu_1=\frac{n^2k_BT}{4\Lambda}.$$

The truncation has a definite sign. Exchange of partners and reversal of collisions preserve the collision measure, so $J$ is symmetric and non-negative. The Cauchy–Schwarz inequality gives

$$\left(\int\psi J(B\psi)\,d^3v\right)^2\le\Lambda\int B\psi J(B\psi)\,d^3v .$$

The left side is $(n/2)^2$. The last integral is $2\int f_0B\psi^2d^3v=\mu/k_BT$. It follows that $\mu\ge\mu_1$ for the same molecular model.

## The collision bracket

The same two symmetries turn the bracket into a square:

$$\Lambda=\frac14\int d^3v\,d^3v_1\,b\,db\,d\alpha\;g f_0f_{01}\left(\psi+\psi_1-\psi'-\psi_1'\right)^2 .$$

I set $\mathbf c=\mathbf G+\mathbf h/2$ and $\mathbf c_1=\mathbf G-\mathbf h/2$. Then

$$\psi+\psi_1=2G_xG_y+\tfrac12h_xh_y .$$

Momentum conservation fixes $\mathbf G$, and energy conservation fixes $h=|\mathbf h|$. The difference in the bracket is therefore $\frac12(h_xh_y-h_x'h_y')$.

Now I average over orientations. Let $\mathbf e=\mathbf h/h$, and let $\mathbf p,\mathbf q$ complete an orthonormal triad. The direction after collision is

$$\mathbf e'=\mathbf e\cos\chi+(\mathbf p\cos\alpha+\mathbf q\sin\alpha)\sin\chi .$$

Completeness gives $p_xp_y+q_xq_y=-e_xe_y$. The average over $\alpha$ is then

$$\langle e_x'e_y'\rangle_\alpha=\left(\cos^2\chi-\tfrac12\sin^2\chi\right)e_xe_y .$$

Over the sphere, $\langle e_x^2e_y^2\rangle=1/15$, and the same holds for $\mathbf e'$. Consequently

$$\left\langle(h_xh_y-h_x'h_y')^2\right\rangle=\frac{2h^4}{15}\left(1-\cos^2\chi+\tfrac12\sin^2\chi\right)=\frac{h^4}{5}\sin^2\chi .$$

The numerical factor in $\Lambda$ is $\frac14\cdot\frac14\cdot\frac15=\frac1{80}$. I collect the impact parameters in the cross-section

$$S(g)=2\pi\int_0^\infty b\,\sin^2\chi\,db ,$$

which I take to be finite. Each component of $\mathbf h$ is Gaussian with variance $\frac12+\frac12=1$, and $g=h\sqrt{2k_BT/m}$. Hence

$$\Lambda=\frac{n^2}{80}\int_0^\infty\frac{4\pi h^2e^{-h^2/2}}{(2\pi)^{3/2}}\sqrt{\frac{2k_BT}{m}}\;h^5S\,dh .$$

With $h=\sqrt2\,w$ this becomes

$$\Lambda=\frac{2n^2}{5}\sqrt{\frac{k_BT}{\pi m}}\int_0^\infty w^7e^{-w^2}S\,dw .$$

The relative kinetic energy is $E=mg^2/4=k_BTw^2$.

## Reduced collision integral and result

For rigid spheres of diameter $\sigma$, $b=\sigma\cos(\chi/2)$. This gives $S=2\pi\sigma^2/3$. Since $\int_0^\infty w^7e^{-w^2}dw=3$, the integral in $\Lambda$ equals $2\pi\sigma^2$. I use this value as the unit:

$$\Omega_{22}=\frac1{2\pi\sigma^2}\int_0^\infty w^7e^{-w^2}S\,dw .$$

For $U=\epsilon F(r/\sigma)$, the deflection depends on $b/\sigma$ and $E/\epsilon=w^2T^*$, where $T^*=k_BT/\epsilon$. After integration over $b$ and $w$, $\Omega_{22}$ is a function of $T^*$ for a given $F$. Substitution gives

$$\Lambda=\frac{4\pi\sigma^2\Omega_{22}n^2}{5}\sqrt{\frac{k_BT}{\pi m}},$$

and therefore

$$\boxed{\mu_1=\frac5{16}\,\frac{\sqrt{\pi mk_BT}}{\pi\sigma^2\,\Omega_{22}(T^*)}}$$

The density has cancelled. At fixed temperature $\mu_1$ is independent of pressure under the stated premises. The time $b_0=2\mu_1/p$, with $p=nk_BT$, varies as $1/p$.

## A potential that gives the deflection in closed form

For the illustration I model the WF₆ interaction by a square well. $U$ is infinite for $r<\sigma$, equals $-\epsilon$ for $\sigma<r<\lambda\sigma$, and vanishes beyond. Let $\beta=b/\sigma$ and $s=\sigma/r$. Angular momentum and energy conservation give the polar angle from infinity to closest approach,

$$\theta=\int_0^{s_{\max}}\frac{\beta\,ds}{\sqrt{1-U/E-\beta^2s^2}},\qquad \chi=\pi-2\theta .$$

Inside the well $1-U/E=N^2$, with $N=\sqrt{1+1/(T^*w^2)}$. A trajectory with $\beta<\lambda$ reaches the core if $\beta<N$, and then $s_{\max}=1$:

$$\theta=\arcsin\frac\beta\lambda+\arcsin\frac\beta N-\arcsin\frac{\beta}{N\lambda}.$$

If $N<\beta<\lambda$, it turns inside the well at $s_{\max}=N/\beta$, and the middle term is $\pi/2$. For $\beta>\lambda$ there is no deflection. Since $\sin^2\chi=\sin^2 2\theta$,

$$\Omega_{22}=\int_0^\infty dw\,w^7e^{-w^2}\int_0^\lambda\beta\sin^2(2\theta)\,d\beta .$$

I split the outer integral at $w_0=1/\sqrt{T^*(\lambda^2-1)}$, where $N=\lambda$. Below $w_0$ every trajectory that enters the well reaches the core.

## WF₆ at 650 K and 100 Pa

I consider pure WF₆ at 650 K and 100 Pa. The atomic masses 183.84 amu for W and 18.998 amu for F give $m=$ 297.83 amu. The assumed model parameters are $\sigma=$ 5 Å, $\epsilon/k_B=$ 250 K and $\lambda=$ 1.5. The viscosity below is a result of this model.

| Quantity | Value |
|---|---|
| $T^*$ | 2.60 |
| $\Omega_{22}(T^*)$ | 1.19 |
| $\mu_1$ | 3.95 × 10⁻⁵ Pa s |

Here $\Omega_{22}>1$, so the well lowers the viscosity below the value 4.70 × 10⁻⁵ Pa s for rigid spheres of the same $\sigma$.

I check the premises for a given shear rate $a=$ 100 s⁻¹ that varies over a given length $H=$ 10 mm:

- The relative distortion of $f_0$ is set by $ab_0=$ 7.91 × 10⁻⁵.
- Streaming of $\varphi$, compared with the source, is set by $\ell/H$, where $\ell=b_0\sqrt{2k_BT/m}=$ 151 µm. The ratio is 0.0151.
- The diluteness parameter is $n\sigma^3=$ 1.39 × 10⁻⁶.

All three numbers are below 1/20. For this square-well model of WF₆ the first-order viscosity is 3.95 × 10⁻⁵ Pa s, and the pressure enters these checks but not that value.